# Reconstructing a Variational Energy from 2r+1 Equally Spaced Gate Angles: a program that tests the result

```python
# Result under test: if E(theta) = <phi|U^+ H U|phi>, U = exp(-i theta G),
# and eigenvalue differences of G are integers up to r, then N = 2r+1
# energies at angles theta_k equally spaced over a full turn determine
# E(theta) at every angle:
#   E(theta) = sum_k E(theta_k) D(theta-theta_k),
#   D(x) = sin(N x/2) / (N sin(x/2)).
# phi: state before the scanned gate; H: active-space Hamiltonian of H2CO;
# c_m: Fourier coefficient of exp(i m theta). Energies are in hartree (Ha).
from itertools import combinations
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import expm
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, fci, ao2mo

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
rng = np.random.default_rng(7)

# ---------- molecule and active-space integrals ----------
co_length, ch_length, hch_angle = 1.20, 1.10, 120.0
half = np.radians(hch_angle / 2)
hy, hz = ch_length * np.sin(half), -ch_length * np.cos(half)
atoms = [["C", (0, 0, 0)], ["O", (0, 0, co_length)],
         ["H", (0, hy, hz)], ["H", (0, -hy, hz)]]
mol = gto.M(atom=atoms, basis="sto-3g", unit="Angstrom", verbose=0)
mf = scf.RHF(mol)
mf.chkfile = None
mf.conv_tol = 1e-12
mf.kernel()
assert mf.converged
mo = mf.mo_coeff
labels = mol.ao_labels()
px = [i for i, s in enumerate(labels) if "2px" in s]
py = [i for i, s in enumerate(labels) if "2py" in s]
b1 = np.where(np.abs(mo[px]).sum(axis=0) > 1e-3)[0]
b2 = np.where(np.abs(mo[py]).sum(axis=0) > 1e-3)[0]
assert len(b1) == 2 and len(b2) == 3
assert np.sum(mf.mo_occ[b1] > 0) == 1 and np.sum(mf.mo_occ[b2] > 0) == 2
# active order: first b2, second b2, pi, pi*, third b2
active = [b2[0], b2[1], b1[0], b1[1], b2[2]]
core = [i for i in range(mo.shape[1])
        if mf.mo_occ[i] > 0 and i not in active]
act = mo[:, active].copy()
oxygen_px = [i for i in px if " O " in labels[i]][0]
oxygen_py = [i for i in py if " O " in labels[i]][0]
for j in range(5):  # fix orbital phases by the oxygen p coefficient
    row = oxygen_px if j in (2, 3) else oxygen_py
    assert abs(act[row, j]) > 1e-4
    act[:, j] *= np.sign(act[row, j])
core_density = 2 * mo[:, core] @ mo[:, core].T
hcore = mf.get_hcore()
core_field = np.asarray(mf.get_veff(mol, core_density))
e_core = mol.energy_nuc() + np.sum(core_density * (hcore + core_field / 2))
h1 = act.T @ (hcore + core_field) @ act
eri = ao2mo.kernel(mol, act, compact=False).reshape(5, 5, 5, 5)

# ---------- determinant-space operators ----------
dets = list(combinations(range(5), 3))
nd = len(dets)


def one_spin(p, q):
    """Matrix of creation in p after annihilation in q, for one spin."""
    out = np.zeros((nd, nd))
    for col, det in enumerate(dets):
        if q in det:
            rest = [x for x in det if x != q]
            if p not in rest:
                new = sorted(rest + [p])
                sign = (-1) ** (det.index(q) + new.index(p))
                out[dets.index(tuple(new)), col] = sign
    return out


identity = np.eye(nd)
exc = np.array([[np.kron(one_spin(p, q), identity)
                 + np.kron(identity, one_spin(p, q))
                 for q in range(5)] for p in range(5)])
ham = np.einsum("pq,pqij->ij", h1 - 0.5 * np.einsum("pqqs->ps", eri), exc)
for p in range(5):
    for q in range(5):
        ham += 0.5 * exc[p, q] @ np.einsum("rs,rsij->ij", eri[p, q], exc)
ham += e_core * np.eye(nd * nd)
hf_state = np.zeros(nd * nd)
hf_state[0] = 1.0
e_full = np.linalg.eigvalsh(ham)[0]
assert abs(hf_state @ ham @ hf_state - mf.e_tot) < 1e-7
e_pyscf = fci.direct_spin1.kernel(h1, eri, 5, (3, 3), ecore=e_core)[0]
assert abs(e_full - e_pyscf) < 1e-7

# ---------- gates ----------
pair = np.kron(one_spin(3, 2), one_spin(3, 2))
generators = [pair - pair.T, exc[4, 0] - exc[0, 4], exc[4, 1] - exc[1, 4]]
spectra = [np.linalg.eigh(1j * a) for a in generators]
degrees = []
for eigenvalues, _ in spectra:
    assert np.max(np.abs(eigenvalues - np.round(eigenvalues))) < 1e-10
    degrees.append(int(round(eigenvalues[-1] - eigenvalues[0])))
assert degrees == [2, 4, 4]


def apply_gate(index, angle, state):
    w, v = spectra[index]
    return v @ (np.exp(-1j * angle * w) * (v.conj().T @ state))


def energy(angles):
    state = hf_state
    for index, angle in enumerate(angles):
        state = apply_gate(index, angle, state)
    return np.vdot(state, ham @ state).real


# ---------- reconstruction from samples ----------
def sample(function, r, start=0.0):
    nodes = start + 2 * np.pi * np.arange(2 * r + 1) / (2 * r + 1)
    return nodes, np.array([function(t) for t in nodes])


def dirichlet(x, n):
    s = np.sin(x / 2)
    near = np.abs(s) < 1e-8
    return np.where(near, 1.0, np.sin(n * x / 2) / (n * np.where(near, 1, s)))


def reconstruct(theta, nodes, values):
    theta = np.atleast_1d(theta)
    return dirichlet(theta[:, None] - nodes, len(nodes)) @ values


def fourier(nodes, values):
    r = len(nodes) // 2
    m = np.arange(-r, r + 1)
    return np.exp(-1j * np.outer(m, nodes)) @ values / len(nodes)


def stationary_roots(c):
    r = len(c) // 2
    return np.roots((np.arange(-r, r + 1) * c)[::-1])


def best_angle(nodes, values):
    candidates = np.append(np.angle(stationary_roots(fourier(nodes, values))),
                           nodes[0])
    return candidates[np.argmin(reconstruct(candidates, nodes, values))]


pair_angle, first_angle = -0.20, 0.50
r = degrees[2]


def scan(theta):
    return energy([pair_angle, first_angle, theta])


nodes, values = sample(scan, r)
grid = np.linspace(0, 2 * np.pi, 721)
direct = np.array([scan(t) for t in grid])
recon_error = np.max(np.abs(reconstruct(grid, nodes, values) - direct))
assert recon_error < 1e-9
shifted = sample(scan, r, 0.37)
assert np.max(np.abs(reconstruct(grid, *shifted) - direct)) < 1e-9

# independent curve: rotate integrals and contract with density matrices
phi = apply_gate(1, first_angle, apply_gate(0, pair_angle, hf_state))
assert np.max(np.abs(phi.imag)) < 1e-11
phi = phi.real
moved = np.einsum("pqij,j->pqi", exc, phi)
dm1 = np.einsum("pqi,i->pq", moved, phi)
dm2 = np.einsum("qpi,rsi->pqrs", moved, moved)
dm2 -= np.einsum("qr,ps->pqrs", np.eye(5), dm1)
orbital_generator = np.zeros((5, 5))
orbital_generator[4, 1], orbital_generator[1, 4] = 1, -1
integral_error = 0.0
for theta in rng.uniform(0, 2 * np.pi, 12):
    rot = expm(-theta * orbital_generator)
    h_rot = rot @ h1 @ rot.T
    g_rot = np.einsum("ap,bq,cr,ds,pqrs->abcd", rot, rot, rot, rot, eri,
                      optimize=True)
    e_int = e_core + np.sum(h_rot * dm1) + 0.5 * np.sum(g_rot * dm2)
    difference = abs(e_int - reconstruct(theta, nodes, values)[0])
    integral_error = max(integral_error, difference)
assert integral_error < 1e-9

# Fourier coefficients from spectral projections of the state
w, v = spectra[2]
parts = {}
for lam in range(-2, 3):
    block = v[:, np.round(w).astype(int) == lam]
    parts[lam] = block @ (block.conj().T @ phi)
c_spectral = np.zeros(2 * r + 1, complex)
for a in parts:
    for b in parts:
        c_spectral[a - b + r] += np.vdot(parts[a], ham @ parts[b])
coeff = fourier(nodes, values)
assert np.max(np.abs(coeff - c_spectral)) < 1e-9
assert abs(c_spectral[2 * r]) > 1e-5

# slope at the first node
k = np.arange(1, 2 * r + 1)
slope = np.sum((-1.0) ** (k + 1) * values[1:]
               / (2 * np.sin(np.pi * k / (2 * r + 1))))
slope_direct = 2 * phi @ ham @ generators[2] @ phi
assert abs(slope - slope_direct) < 1e-9

# global minimum along the scanned angle
theta_min = best_angle(nodes, values)
e_min = scan(theta_min)
i_min = np.argmin(direct)
step = grid[1] - grid[0]
search = minimize_scalar(scan, method="bounded", options={"xatol": 1e-9},
                         bounds=(grid[i_min] - step, grid[i_min] + step))
assert abs(search.fun - e_min) < 1e-8
roots = stationary_roots(coeff)
n_stationary = int(np.sum(np.abs(np.abs(roots) - 1) < 1e-7))
assert 2 <= n_stationary <= 2 * r

# 2r data points cannot distinguish this nonzero energy from zero
points = rng.uniform(0, 2 * np.pi, 2 * r)


def vanishing(theta):
    theta = np.atleast_1d(theta)
    return np.prod(np.sin((theta[:, None] - points) / 2), axis=1)


scale = np.max(np.abs(vanishing(grid)))
fine = 2 * np.pi * np.arange(64) / 64
toy_h = np.zeros((r + 1, r + 1), complex)
for a in range(r + 1):
    for b in range(r + 1):
        d = np.mean(vanishing(fine) * np.exp(-1j * (a - b) * fine)) / scale
        toy_h[a, b] = (r + 1) * d / (r + 1 - abs(a - b))
assert np.max(np.abs(toy_h - toy_h.conj().T)) < 1e-10


def toy_energy(theta):
    state = np.exp(-1j * theta * np.arange(r + 1)) / np.sqrt(r + 1)
    return np.vdot(state, toy_h @ state).real


toy_at_points = max(abs(toy_energy(t)) for t in points)
toy_elsewhere = max(abs(toy_energy(t)) for t in grid)
assert toy_at_points < 1e-9 and toy_elsewhere > 0.99

# underestimated degree: frequency 4 is aliased by seven nodes
short_nodes, short_values = sample(scan, r - 1)
alias_direct = direct - reconstruct(grid, short_nodes, short_values)
alias_formula = 2 * np.real(c_spectral[-1]
                            * (np.exp(4j * grid) - np.exp(-3j * grid)))
assert np.max(np.abs(alias_direct - alias_formula)) < 1e-9


# one angle shared by two gates: the sum of degrees is an upper bound,
# reached here
def shared(theta):
    return energy([pair_angle, theta, theta])


shared_degree = degrees[1] + degrees[2]
shared_direct = np.array([shared(t) for t in grid[::6]])
shared_good = np.max(np.abs(reconstruct(grid[::6],
                     *sample(shared, shared_degree)) - shared_direct))
shared_bad = np.max(np.abs(reconstruct(grid[::6],
                    *sample(shared, r)) - shared_direct))
assert shared_good < 1e-9 and shared_bad > 1e-5


# noise propagation from a separately solved linear system
def basis(theta, derivative=False):
    m = np.arange(1, r + 1)
    x = np.outer(theta, m)
    if derivative:
        return np.hstack([np.zeros((len(theta), 1)),
                          -m * np.sin(x), m * np.cos(x)])
    return np.hstack([np.ones((len(theta), 1)), np.cos(x), np.sin(x)])


inverse = np.linalg.inv(basis(nodes))
value_gain = np.linalg.norm(basis(grid) @ inverse, axis=1)
slope_gain = np.linalg.norm(basis(grid, True) @ inverse, axis=1)
assert np.max(np.abs(value_gain - 1)) < 1e-10
assert np.max(np.abs(slope_gain**2 - r * (r + 1) / 3)) < 1e-9
crowded = nodes / 2
crowded_gain = np.max(np.linalg.norm(
    basis(grid) @ np.linalg.inv(basis(crowded)), axis=1))
assert crowded_gain > 2
sigma = 1e-3
h_phi = ham @ phi
h_spread = np.sqrt(max(h_phi @ h_phi - (phi @ h_phi) ** 2, 0))
shots = int(np.ceil((h_spread / sigma) ** 2))

# over-rotation makes the frequencies non-integer
over_rotation = 0.01


def miscalibrated(theta):
    return scan((1 + over_rotation) * theta)


mis_direct = np.array([miscalibrated(t) for t in grid])
mis_error = np.max(np.abs(reconstruct(grid, *sample(miscalibrated, r))
                          - mis_direct))

# successive exact minimization of all three angles
angles = [pair_angle, first_angle, 0.0]
history = [energy(angles)]
evaluations_per_sweep = sum(2 * d + 1 for d in degrees)
for sweep in range(8):
    for g in range(3):
        before = energy(angles)

        def coordinate(t):
            trial = list(angles)
            trial[g] = t
            return energy(trial)

        angles[g] = best_angle(*sample(coordinate, degrees[g], angles[g]))
        assert energy(angles) <= before + 1e-9
    history.append(energy(angles))
assert e_full - 1e-9 <= history[-1] < history[0]

# basis-set effect at the RHF level
large = scf.RHF(gto.M(atom=atoms, basis="cc-pvdz", unit="Angstrom",
                      verbose=0))
large.chkfile = None
large.kernel()
assert large.converged

print(f"C-O and C-H lengths: {co_length:.2f}, {ch_length:.2f} angstrom")
print(f"H-C-H angle: {hch_angle:.0f} degrees")
print(f"active determinants: {nd * nd}")
print(f"RHF/STO-3G energy: {mf.e_tot:.6f} Ha")
print(f"full active-space energy: {e_full:.6f} Ha")
print(f"fixed pair and first-rotation angles: {pair_angle:.2f}, "
      f"{first_angle:.2f} rad")
print(f"gate degrees r (pair, first, scanned): {degrees}")
for t, e in zip(nodes, values):
    print(f"sample at {t:.6f} rad: {e:.8f} Ha")
print(f"mean energy c_0: {coeff[r].real:.8f} Ha")
for m in range(1, r + 1):
    c = 1000 * coeff[r + m]
    print(f"c_{m} real, imaginary: {c.real:.5f}, {c.imag:.5f} mHa")
print(f"largest reconstruction error on grid: {recon_error:.1e} Ha")
print(f"largest difference from integral rotation: {integral_error:.1e} Ha")
print(f"slope at zero from samples: {1000 * slope:.5f} mHa/rad")
print(f"slope at zero from state: {1000 * slope_direct:.5f} mHa/rad")
print(f"stationary angles in one period: {n_stationary}")
print(f"global-minimum angle: {theta_min:.6f} rad")
print(f"global-minimum energy: {e_min:.8f} Ha")
print(f"direct-search minimum energy: {search.fun:.8f} Ha")
gain = values[0] - e_min
print(f"lowering from zero angle: {1000 * gain:.4f} mHa "
      f"= {gain * HARTREE_EV:.5f} eV")
print(f"seven-node largest aliasing error: "
      f"{1000 * np.max(np.abs(alias_direct)):.4f} mHa")
print(f"shared-angle degree and samples: {shared_degree}, "
      f"{2 * shared_degree + 1}")
print(f"largest coarse-grid shared-angle error with {2 * r + 1} samples: "
      f"{1000 * shared_bad:.4f} mHa")
print(f"toy energy at {2 * r} points, largest elsewhere: "
      f"{toy_at_points:.1e}, {toy_elsewhere:.3f} (dimensionless)")
print(f"chosen sample standard deviation: {1000 * sigma:.2f} mHa")
print(f"reconstructed-energy standard deviation: "
      f"{1000 * sigma * value_gain.max():.3f} mHa")
print(f"slope standard deviation: "
      f"{1000 * sigma * slope_gain.max():.3f} mHa/rad")
print(f"largest noise gain, nodes crowded into half circle: "
      f"{crowded_gain:.2f}")
print(f"spread of H at zero angle: {h_spread:.5f} Ha")
print(f"ideal H-measurement shots at zero angle: {shots}")
print(f"chosen over-rotation: {100 * over_rotation:.1f} percent")
print(f"largest over-rotation error, zero to one full turn: {1000 * mis_error:.3f} mHa")
print(f"energy evaluations per three-gate sweep: {evaluations_per_sweep}")
for n in (0, 1, 2, 8):
    print(f"energy after {n} sweeps: {history[n]:.8f} Ha")
print(f"final energy above full active space: "
      f"{1000 * (history[-1] - e_full):.4f} mHa")
print(f"RHF change, cc-pVDZ minus STO-3G: "
      f"{large.e_tot - mf.e_tot:.5f} Ha")
print("checks complete")
```

Printed output:

```
C-O and C-H lengths: 1.20, 1.10 angstrom
H-C-H angle: 120 degrees
active determinants: 100
RHF/STO-3G energy: -112.352407 Ha
full active-space energy: -112.419348 Ha
fixed pair and first-rotation angles: -0.20, 0.50 rad
gate degrees r (pair, first, scanned): [2, 4, 4]
sample at 0.000000 rad: -111.88169335 Ha
sample at 0.698132 rad: -111.35544463 Ha
sample at 1.396263 rad: -110.22127127 Ha
sample at 2.094395 rad: -110.37899260 Ha
sample at 2.792527 rad: -111.64191241 Ha
sample at 3.490659 rad: -111.69699917 Ha
sample at 4.188790 rad: -110.96615033 Ha
sample at 4.886922 rad: -110.78492922 Ha
sample at 5.585054 rad: -111.40606066 Ha
mean energy c_0: -111.14816152 Ha
c_1 real, imaginary: -40.19244, -123.88493 mHa
c_2 real, imaginary: -366.76530, 33.47480 mHa
c_3 real, imaginary: 36.27471, 44.06676 mHa
c_4 real, imaginary: 3.91712, -12.13811 mHa
largest reconstruction error on grid: 2.5e-12 Ha
largest difference from integral rotation: 2.0e-13 Ha
slope at zero from samples: -53.42498 mHa/rad
slope at zero from state: -53.42498 mHa/rad
stationary angles in one period: 4
global-minimum angle: 0.023754 rad
global-minimum energy: -111.88232908 Ha
direct-search minimum energy: -111.88232908 Ha
lowering from zero angle: 0.6357 mHa = 0.01730 eV
seven-node largest aliasing error: 50.8249 mHa
shared-angle degree and samples: 8, 17
largest coarse-grid shared-angle error with 9 samples: 115.7187 mHa
toy energy at 8 points, largest elsewhere: 9.2e-17, 1.000 (dimensionless)
chosen sample standard deviation: 1.00 mHa
reconstructed-energy standard deviation: 1.000 mHa
slope standard deviation: 2.582 mHa/rad
largest noise gain, nodes crowded into half circle: 1812.49
spread of H at zero angle: 0.65776 Ha
ideal H-measurement shots at zero angle: 432654
chosen over-rotation: 1.0 percent
largest over-rotation error, zero to one full turn: 9.455 mHa
energy evaluations per three-gate sweep: 23
energy after 0 sweeps: -111.88169335 Ha
energy after 1 sweeps: -112.40377710 Ha
energy after 2 sweeps: -112.40378455 Ha
energy after 8 sweeps: -112.40378455 Ha
final energy above full active space: 15.5639 mHa
RHF change, cc-pVDZ minus STO-3G: -1.52378 Ha
checks complete
```
